\section*{Finding near-coincident supercells of two lattices and ranking them by Green strain}

\section{Result}

Let the columns of $A$ and $B$ be primitive vectors of the surface nets of a substrate and a film. The substrate is rigid; the film may turn and strain uniformly. A coincident supercell is a pair of integer matrices $M,N$ with $m=\det M>0$ and $n=\det N>0$: the film supercell $BN$ is laid on the substrate supercell $AM$ by
\begin{equation}
F=AM(BN)^{-1}=A\,T\,B^{-1},\qquad T=MN^{-1}. \label{F}
\end{equation}
The film strain, free of rotation, is the Green strain
\begin{equation}
E=\tfrac12(F^{T}F-1),\qquad \|E\|^2=\sum_{ij}E_{ij}^2=E_1^2+E_2^2 , \label{E}
\end{equation}
with principal values $E_1,E_2$. For given $n_{\max}$ and $\varepsilon<\tfrac12$, all cells with $n\le n_{\max}$ and $\|E\|\le\varepsilon$ are found by a finite search: reduce each film supercell, then collect the substrate vectors $A\mathbf m_i$ with
\begin{equation}
(1-2\varepsilon)|B\mathbf n_i|^2\le|A\mathbf m_i|^2\le(1+2\varepsilon)|B\mathbf n_i|^2,\quad i=1,2, \label{win}
\end{equation}
where $\mathbf m_i,\mathbf n_i$ are the columns of $M,N$. Two cells are the same interface when their rational matrices $T$ are related by symmetries of the nets. Equal strain is not enough.

The cap on $n$ is essential. For any rotation $R$ and large integer $q$, take $N=q\,1$ and round $qA^{-1}RB$ to the nearest integer matrix $M$. Then $F$ differs from $R$ by a term of order $1/q$, so the strain can be made as small as desired. Strain ranks cells only below a stated area.

\section{One cell by hand}

Take a square net with $a_s=0.384$ nm and a hexagonal net with $a_f=0.311$ nm,
\begin{equation}
A=a_s\begin{pmatrix}1&0\\0&1\end{pmatrix},\qquad
B=a_f\begin{pmatrix}1&1/2\\0&\sqrt3/2\end{pmatrix}.
\end{equation}
These numbers are inputs of the model, taken as exact. They lie near the constants of the unreconstructed Si(001) surface net and of basal AlN, roughly 0.38 and 0.31 nm. Choose the film supercell
\begin{equation}
N=\begin{pmatrix}2&0\\-1&7\end{pmatrix},\qquad n=14 .
\end{equation}
With film vectors $\mathbf a_1,\mathbf a_2$ at $60^\circ$, its edges are $2\mathbf a_1-\mathbf a_2$, of length $\sqrt3a_f=0.5387$ nm, and $7\mathbf a_2$, of length $2.1770$ nm. They are perpendicular, since $2\mathbf a_1\cdot\mathbf a_2-a_f^2=0$.

\textbf{Windows.} A substrate vector $(x,y)$ has squared length $a_s^2(x^2+y^2)$. Let $\varepsilon=0.02$. The first edge needs $x^2+y^2$ within 4\% of $3a_f^2/a_s^2=1.968$, so $x^2+y^2=2$ and the vectors are $(\pm1,\pm1)$. The second needs a value within 4\% of $49a_f^2/a_s^2=32.14$. The integers in that window are 31, 32 and 33; only $32=4^2+4^2$ is a sum of two squares, giving $(\pm4,\pm4)$.

\textbf{Pairing.} Of the 16 pairs, eight are parallel and four have negative determinant. The other four are quarter turns of
\begin{equation}
M=\begin{pmatrix}1&-4\\1&4\end{pmatrix},\qquad m=8 .
\end{equation}

\textbf{Strain.} Both supercells are rectangular, so the edges are principal directions:
\begin{align}
E_1&=\frac12\left(\frac{2a_s^2}{3a_f^2}-1\right)=+0.818\%,\\
E_2&=\frac12\left(\frac{32a_s^2}{49a_f^2}-1\right)=-0.219\%,
\end{align}
and $\|E\|=0.847\%$. The film is stretched along one edge and compressed along the other.

\textbf{Rotation.} The first film edge points at $-30^\circ$ and its partner at $45^\circ$, so the film turns by $75^\circ$. Had one used the linear measure $\frac12(F+F^T)-1$, this turn would have entered as strain: for a pure rotation the measure is $(\cos\theta-1)\,1$, of norm $\sqrt2(1-\cos\theta)$. Here the linear measure has norm 1.0471, more than a hundred times the true strain.

\textbf{Is it the smallest repeat?} Stack $M$ on $N$. Rows 1 and 2 give the minor 8; rows 1 and 4 give $1\cdot7-(-4)(-1)=3$. The greatest common divisor is 1, so by the criterion derived below no smaller cell repeats this interface.

\section{Why the search is complete}

\subsection{Each film supercell once}

Changing the supercell basis replaces $(M,N)$ by $(MU,NU)$ with $U$ integer and $\det U=\pm1$. This leaves $T$ and $F$ unchanged, so one $N$ per film sublattice suffices.

Let a sublattice of $\mathbb Z^2$ have index $n$. The first coordinates of its points are the multiples of some $a>0$, and its points with first coordinate zero are the multiples of some $(0,d)$. Pick a point $(a,b)$ and subtract multiples of $(0,d)$ until $0\le b<d$. This gives the unique Hermite basis
\begin{equation}
H=\begin{pmatrix}a&0\\b&d\end{pmatrix},\qquad ad=n,\quad 0\le b<d .
\end{equation}
There are $d$ choices of $b$ for each divisor $d$, hence $\sigma(n)=\sum_{d|n}d$ sublattices. For $n=2$ these are the three forms $(a,b,d)=(2,0,1),(1,0,2),(1,1,2)$.

\subsection{Reduced bases}

Let $\mathbf a,\mathbf b$ be the edges of a film supercell. Order them so that $|\mathbf a|\le|\mathbf b|$, subtract from $\mathbf b$ the multiple of $\mathbf a$ nearest to $\mathbf a\cdot\mathbf b/a^2$, and repeat both steps until $|\mathbf a|\le|\mathbf b|$ and $|\mathbf a\cdot\mathbf b|\le a^2/2$ hold together. For integers $x$ and $y\ne0$,
\begin{align}
|x\mathbf a+y\mathbf b|^2&\ge x^2a^2-|xy|a^2+y^2b^2\nonumber\\
&=(x^2-|xy|+y^2)a^2+y^2(b^2-a^2)\ge b^2 ,
\end{align}
because the first bracket is a positive integer and $y^2\ge1$. Thus $\mathbf a$ is a shortest vector and $\mathbf b$ a shortest one not parallel to it. Short edges keep the windows (\ref{win}) small.

The angle $\phi$ between them obeys $|\cos\phi|\le a/(2b)\le\frac12$, so $\sin\phi\ge\sqrt3/2$. From $n\det B=ab\sin\phi$,
\begin{equation}
b\le\frac{2n\det B}{\sqrt3\,a}\le\frac{2n\det B}{\sqrt3\,b_{\min}},
\end{equation}
with $b_{\min}$ the shortest film vector. This bounds the list of substrate vectors that must be prepared.

\subsection{The length windows}

For any film vector $\mathbf v$, (\ref{E}) gives
\begin{equation}
|F\mathbf v|^2=\mathbf v^TF^TF\mathbf v=|\mathbf v|^2+2\mathbf v^TE\mathbf v .
\end{equation}
If $\|E\|\le\varepsilon$, both principal strains lie in $[-\varepsilon,\varepsilon]$ and the last term lies within $\pm2\varepsilon|\mathbf v|^2$. Setting $\mathbf v=B\mathbf n_i$, $F\mathbf v=A\mathbf m_i$ yields (\ref{win}). No admissible $M$ escapes the windows; pairs with too much shear are then rejected by computing $E$.

A tempting shortcut reduces both supercells and compares the two reduced bases directly. It can miss cells, because a reduced basis can jump under a small strain. Suppose the film edges have $\mathbf a\cdot\mathbf b=\delta$ and their substrate partners $-\delta$, with $\delta$ small and positive. The map between them is a small shear. If acute angles are the rule, one substrate vector is reversed, and a different map is compared. The basis also jumps when the strain swaps the order of two nearly equal edges or carries $|\mathbf a\cdot\mathbf b|$ past $a^2/2$; several of the misses counted next are of these kinds. For the present nets with $n\le60$, the shortcut with this rule found all 30 classes within 2\%, but 318 of the 328 within 5\%.

\section{Removing duplicates}

\subsection{Larger repeats}

The film points that coincide with substrate points form the lattice of integer $\mathbf x$ for which $T\mathbf x$ is integer. A pair is primitive if $N$ spans all of it. If it does not, then $N=N'K$ with $|\det K|>1$, where $N'$ spans the full lattice. Then $M=TN=M'K$ with $M'=TN'$ integer, and all $2\times2$ minors of the stacked $4\times2$ matrix contain the factor $\det K$.

Conversely, let a prime $p$ divide all minors. The two columns are then dependent modulo $p$: there is an integer vector $\mathbf c$, not divisible by $p$, with $M\mathbf c$ and $N\mathbf c$ both divisible by $p$. So $\mathbf x=N\mathbf c/p$ is a coincidence point, since $T\mathbf x=M\mathbf c/p$ is integer, yet it is not in the span of $N$. Hence a pair is primitive if and only if the greatest common divisor of the minors is 1.

\subsection{Symmetry}

An integer matrix $P$ with $P^TA^TAP=A^TA$ is a symmetry of the substrate net: $AP=O_AA$ with $O_A$ orthogonal. Let $Q$ be the same for the film, $BQ=O_BB$. Replacing $T$ by $PTQ$ gives
\begin{equation}
F'=A\,PTQ\,B^{-1}=O_A\,F\,O_B,\qquad E'=O_B^TE\,O_B .
\end{equation}
The principal strains are unchanged. Since $nT=M\,\mathrm{adj}\,N$ is an integer matrix, the lexicographically smallest $P(nT)Q$, together with $n$, is an exact label of the class. For the cell above,
\begin{equation}
14\,T=\begin{pmatrix}1&-4\\1&4\end{pmatrix}\begin{pmatrix}7&0\\1&2\end{pmatrix}
=\begin{pmatrix}3&-8\\11&8\end{pmatrix}.
\end{equation}
The square net has 8 such matrices and the hexagonal net 12. Mirror-image interfaces are thereby counted as one. If the atoms of a layer have less symmetry than its net, only the symmetries of the layer may be used.

Labels must not be built from strain. On a square net write $(x,y)$ as $x+iy$. Multiplying the columns of an integer matrix $M'$ by $2+i$ or by $2-i$ gives two integer matrices with the same $M^TM=5M'^TM'$, hence the same $E$ for a given $N$, but turned against each other by $2\arctan\frac12=53.13^\circ$. With
\begin{equation}
M'=\begin{pmatrix}2&1\\0&1\end{pmatrix},\qquad N=\begin{pmatrix}3&1\\0&2\end{pmatrix}
\end{equation}
the folded twists are $5.36^\circ$ and $12.23^\circ$: two different interfaces. (Their strain is large; the pair illustrates the algebra.) Among the 328 classes within 5\% there are only 233 distinct sets $(n,m,\|E\|)$, so merging by strain would have lost 95.

\subsection{Twist and domains}

The rotation removed from the strain is still a property of the interface. Write $F=RU$ with $R$ a rotation by $\theta$ and $U$ symmetric and positive. Multiplying out, $F_{21}-F_{12}=\sin\theta\,\mathrm{tr}\,U$ and $F_{11}+F_{22}=\cos\theta\,\mathrm{tr}\,U$, so
\begin{equation}
\tan\theta=\frac{F_{21}-F_{12}}{F_{11}+F_{22}},
\end{equation}
the signs of numerator and denominator fixing the quadrant. Quarter turns of the substrate and sixth turns of the film make $\theta$ meaningful modulo $30^\circ$, and mirrors reverse its sign. The twist therefore folds into $0$--$15^\circ$; the hand-made cell, at $75^\circ$, has $15^\circ$.

A class is one interface up to symmetry, but on a real substrate its copies coexist as domains. Their number is the order of the substrate group divided by the number of $P$ that leave the strained film net in place, that is, for which $T^{-1}PT$ is integer. In the hand-made cell these are $\pm1$ and the mirrors along the two edges, so there are $8/4=2$ domains, a quarter turn apart.

\section{The algorithm, and how many matches to expect}

\begin{enumerate}
\item For each $n\le n_{\max}$ and each Hermite form, reduce the film supercell.
\item Collect substrate vectors in the two windows (\ref{win}); form all pairs with $\det M>0$.
\item Keep those with $\|E\|\le\varepsilon$ and minors of greatest common divisor 1.
\item Label by the smallest $P(nT)Q$; keep one member per label.
\item Sort by $\|E\|$, and also list the cells that beat every smaller one.
\end{enumerate}

As a test, the method was compared with a direct search over a box of integer matrices, using singular values of $F$ for the strain. For $n\le8$ and $\|E\|\le12\%$, once the results of the search are expanded by the symmetries of both nets (mirrors included), both gave the same 96 matrices $T$, in 3 classes.

Chance matches can be estimated. Near a rotation, to leading order, $dF=R(J\,d\theta+dE)$ with $J$ the quarter turn, $\|J\|=\sqrt2$, orthogonal to all symmetric matrices. The allowed maps fill the volume
\begin{equation}
V=2\pi\sqrt2\cdot\frac{4\pi}{3}\varepsilon^3=\frac{8\sqrt2\,\pi^2}{3}\varepsilon^3 .
\end{equation}
Since $M=A^{-1}FBN$, the corresponding volume of $M$ is $V(n\det B/\det A)^2$. Integer matrices have unit density, so this is the expected number of $M$ per sublattice. The total thus grows as $\varepsilon^3\sum_n n^2\sigma(n)$, roughly as $\varepsilon^3n_{\max}^4$. Larger repeats are removed by replacing $n^2\sigma(n)$ with
\begin{equation}
W(n)=n^2\sigma(n)-\sum_{d|n,\,d>1}\sigma(d)\,W(n/d),
\end{equation}
because a primitive cell of index $n/d$ has $\sigma(d)$ repeats of index $n$. For $\varepsilon=5\%$, $n_{\max}=60$ the estimate is 6390 primitive pairs; the search finds 7416. This is a statistical estimate, not a theorem about one pair of nets. It warns that a small strain in a large cell may be mere arithmetic.

\section{AlN on Si(001)}

\subsection{Ranking}

With $n\le60$ the hand-made cell, of area $8a_s^2=1.18$ nm$^2$, has the least strain of all. Among the cells within 5\%, those that beat every smaller one are $(n,m)=(5,3)$ at 4.95\%, $(9,5)$ at 3.06\% and $(14,8)$ at 0.85\%. The best cell with film and substrate axes aligned has $n=50$, $m=28$: edges of $1.5550$ and $2.6933$ nm lie on $1.5360$ and $2.6880$ nm. It has $\|E\|=1.23\%$ and two domains, and shares eighth place with a cell of the same $n$, $m$ and strain at a twist of $6.87^\circ$.

Strain rank is not energy rank. For a basal hexagonal film, isotropic in its plane, the energy density is
\begin{equation}
\tfrac12C_{11}(E_1^2+E_2^2)+C_{12}E_1E_2+C_{13}(E_1+E_2)E_z+\tfrac12C_{33}E_z^2 .
\end{equation}
A free top surface sets $E_z=-C_{13}(E_1+E_2)/C_{33}$, which leaves
\begin{equation}
w=\tfrac12Q_{11}\|E\|^2+Q_{12}E_1E_2,\qquad Q_{1j}=C_{1j}-\frac{C_{13}^2}{C_{33}} .
\end{equation}
Rough stiffnesses $C_{11},C_{12},C_{13},C_{33}=400,140,100,390$ GPa give $Q_{11}=374$ and $Q_{12}=114$ GPa. For the best cell $w=13.4-2.0=11.4$ MJ/m$^3$. Strains of opposite sign lower the energy, so the cells ranked fourth and fifth by strain (1.08\%, 15.3 MJ/m$^3$) cost less than the second (0.88\%, 17.3 MJ/m$^3$).

\subsection{What the ranking can bear}

The first place is fragile. Heating by 1000 K, with rough expansion coefficients of $3.5\times10^{-6}$ (Si) and $5.0\times10^{-6}$ K$^{-1}$ (AlN), shifts the misfit by 0.15\%. The best cell then has 0.76\%, and one with $n=47$, $m=27$ overtakes it at 0.69\%. Adding 0.001 nm to the film constant also puts that cell first, at 0.49\%. In both trials the leading twist stays at $15^\circ$, but both enlarge the film relative to the substrate. Taking 0.001 nm off the film constant instead brings the aligned cell to the front, at 0.91\%, level with a cell of equal strain at a twist of $6.87^\circ$. Neither the leading cell nor its orientation is secure. By contrast, the difference between Green strain and stretch minus one is below 0.01\% for the aligned cell.

Coherence fails with thickness. A misfit dislocation with in-plane Burgers vector $b=a_f$ pays when the work $Sbh$ of the misfit stress $S$ in a film of thickness $h$ exceeds its line energy. The stress of an edge dislocation on its slip plane, $Gb/[2\pi(1-\nu)x]$, times $b/2$, integrated from an assumed core radius $b/e$ to $h$, gives the condition
\begin{equation}
Sh>\frac{Gb}{4\pi(1-\nu)}\left(\ln\frac hb+1\right).
\end{equation}
With $G=(C_{11}-C_{12})/2$, $\nu=Q_{12}/Q_{11}$ and peak stresses of 2.8 and 4.8 GPa, this isotropic estimate, with the Burgers vector taken along the peak stress, gives about 7 nm for the best cell and 3 nm for the aligned one. In the best cell the peak stress lies $30^\circ$ from the nearest film vectors of length $a_f$; for a pure edge line the stress resolved along them is smaller, and the same estimate gives about 10 nm. A mixed dislocation with the same Burgers vector does better: at angle $\beta$ between line and Burgers vector the factor $1/(1-\nu)$ becomes $\cos^2\beta+\sin^2\beta/(1-\nu)$, and near $\beta=40^\circ$, where the resolved stress is 2.3 GPa, the estimate returns to about 7 nm. Interface dislocations with shorter Burgers vectors, formed from differences of film and substrate vectors, could relax the film earlier. In a film much thicker than these values, uniform coherent strain should not be taken for granted.

AlN on Si(001) can grow with film rows along the axes of the silicon surface net, in two domains $30^\circ$ apart. That is the aligned twist, not the first-ranked one; a quarter turn of the substrate acts on a hexagonal film as a $30^\circ$ turn. The energies show why strain need not decide: for 2 nm of film the two cells store 23 and 62 mJ/m$^2$, a difference of about 40 mJ/m$^2$, whereas interface bonding is of the rough order of 1 J/m$^2$. A change of a few per cent in bonding can reverse the order. Reconstruction and steps matter too: a single silicon terrace has only twofold symmetry, and the two domains are equivalent only if terraces of both kinds are present. The search supplies candidates for an interface calculation, not the grown orientation. The first eight ranks are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
net constants: Si(001) 0.384 nm, AlN 0.311 nm
cell areas: Si 0.14746 nm2, AlN 0.08376 nm2
stiffness C11,C12,C13,C33: 400,140,100,390 GPa
plane-stress Q11,Q12: 374.4,114.4 GPa
caps: n <= 60, |E| <= 2 % (wide 5 %)
film sublattices searched: 3014
box test n<=8, |E|<=12 %: 96 maps, 3 classes
2 %: pairs 852, primitive 564, classes 30
5 %: pairs 11340, primitive 7416, classes 328
expected primitive pairs at 5 %: 6390
sampled/analytic allowed volume at 10 %: 0.978
plain reduced-basis classes: 30 of 30 (narrow), 318 of 328 (wide)
distinct (n,m,|E|) among wide classes: 233
equal-strain pair twists: 5.36, 12.23 deg
rank: n m area/nm2 |E|/% E1/% E2/% twist/deg domains w/(MJ/m3)
1: 14 8 1.180 0.847 -0.219 0.818 15.00 2 11.38
2: 47 27 3.981 0.876 0.312 0.818 15.00 2 17.28
3: 33 19 2.802 0.980 0.538 0.818 15.00 2 23.00
4: 51 29 4.276 1.081 -0.706 0.818 15.00 2 15.25
5: 51 29 4.276 1.081 -0.706 0.818 2.59 4 15.25
6: 52 30 4.424 1.105 0.743 0.818 15.00 2 29.83
7: 37 21 3.097 1.208 -0.889 0.818 15.00 2 19.01
8: 50 28 4.129 1.230 -1.214 -0.198 0.00 2 31.09
strain ranks in energy order: [1, 5, 4, 2, 7, 3, 10, 6]
area-strain front (n, m, |E|/%):
  5 3 4.952
  9 5 3.058
  14 8 0.847
best: M=[[1, -4], [1, 4]] N=[[2, 0], [-1, 7]]
  Si vectors 0.5431, 2.1722 nm, angle 90.000 deg
  AlN vectors 0.5387, 2.1770 nm, angle 90.000 deg
  |sym F - 1| without turning back: 1.0471
  peak stress 2.81 GPa, 2 nm energy 22.77 mJ/m2
  dislocations pay above 6.7 nm
aligned: M=[[0, 7], [-4, 0]] N=[[0, -10], [5, 5]]
  Si vectors 1.5360, 2.6880 nm, angle 90.000 deg
  AlN vectors 1.5550, 2.6933 nm, angle 90.000 deg
  |sym F - 1| without turning back: 2.6303
  peak stress 4.77 GPa, 2 nm energy 62.18 mJ/m2
  dislocations pay above 3.2 nm
aligned: strain rank 8, domains 2, Green-linear gap 0.0075 %
expansion Si 3.5e-06, AlN 5.0e-06 1/K, heating 1000 K: misfit shift 0.15 %
best when hot: n=47 m=27 |E|=0.686 % twist=15.00 deg
cold best, heated: n=14 m=8 |E|=0.761 % twist=15.00 deg
best for AlN +0.001 nm: n=47 m=27 |E|=0.493 % twist=15.00 deg
\end{verbatim}
